# Can X-ray reflectivity density alone determine the porosity of a film?

**Q.** I have a low-k film of composition CH₃SiO₁.₅, and X-ray reflectivity gives its density as 1.20 g/cm³. A pore-free film of the same composition has 1.60 g/cm³. So the porosity is $1-1.20/1.60=25\%$. The composition is known, the density is measured, and nothing is left to determine.

**A.** One quantity is left: the density of the solid between the pores of your film. You took it from another film. Composition fixes the ratios of the atoms, not how tightly the network packs them, and packing can depend on how the film was deposited and cured.

Let $P$ be the fraction of the film volume that is empty and $n_s$ the electron density of the solid skeleton. In a volume $V$ the solid occupies $(1-P)V$ and holds $n_s(1-P)V$ electrons. Dividing by $V$ gives the average electron density

$$n=(1-P)\,n_s .$$

This is one equation with two unknowns. A skeleton of 1.20 g/cm³ without pores satisfies it as well as yours does.

**Q.** That would settle it if reflectivity delivered a single number. But I record a whole curve, with fringes, over a wide angular range. Voids and a loose network are different structures. Surely the curve tells them apart.

**A.** We have to ask what the specular beam responds to. Let $z$ point into the film, $x$ lie along the surface, and $\theta$ be the grazing angle. Away from absorption edges and with absorption neglected, the refractive index $N$ obeys $N^2=1-2\delta$, with $\delta=r_e\lambda^2 n/2\pi$, where $r_e$ is the classical electron radius and $\lambda$ the wavelength. With $k=2\pi/\lambda$,

$$k^2(N^2-1)=-\frac{4\pi^2}{\lambda^2}\,\frac{r_e\lambda^2 n}{\pi}=-4\pi r_e n .$$

For simplicity let the pores be channels perpendicular to the $xz$ plane and the electric field parallel to them. The field $\psi$ then obeys

$$\nabla^2\psi+\left[k^2-4\pi r_e\,n(x,z)\right]\psi=0 .$$

Give the pore pattern a lateral period $L$, put $G=2\pi/L$, and expand:

$$n(x,z)=\sum_m n_m(z)e^{imGx},\qquad \psi=\sum_m\phi_m(z)e^{i(k_x+mG)x}.$$

The term $m=0$ is the specular wave, and $n_0(z)$ is the lateral average of the density at depth $z$. With $q=4\pi\sin\theta/\lambda$, the normal wavevector in air is $k\sin\theta=q/2$, so $k^2-k_x^2=q^2/4$. Collecting the terms proportional to $e^{ik_xx}$ gives

$$\phi_0''+\left[\frac{q^2}{4}-4\pi r_e n_0(z)\right]\phi_0=4\pi r_e\sum_{m\neq0}n_{-m}\phi_m .$$

The left side contains the lateral average and no other property of the pores. Whatever else the specular beam knows about them must come through the right side.

**Q.** Then the right side is my hope. How large is it?

**A.** The other orders obey

$$\phi_m''+\kappa_m\phi_m\approx4\pi r_e n_m\phi_0,\qquad \kappa_m=\frac{q^2}{4}-2mk_xG-m^2G^2,$$

where I have kept the driving by the strong wave $\phi_0$ alone. At grazing incidence $k_x\approx k$, so for low orders $|\kappa_m|\approx2k|m|G$. This is far larger than the square of the normal wavevector of $\phi_0$. The driven $\phi_m$ varies as slowly as $\phi_0$, its second derivative can be dropped, and $\phi_m\approx4\pi r_en_m\phi_0/\kappa_m$. Inserting this on the right side, with $n_{-m}=n_m^*$ for a real density, changes the term $4\pi r_en_0$ by a relative amount of at most about

$$\frac{4\pi r_e}{n_0}\,\frac{\sum_{m\ne0}|n_m|^2}{2kG}.$$

This is an upper estimate: it uses the value $2kG$ of the orders $m=\pm1$ for all the low orders, which carry nearly the whole sum, and it ignores that $\kappa_m$ and $\kappa_{-m}$ have opposite signs, so that their terms largely cancel. It leaves out the free waves that pore edges launch in these orders; the numerical solution further on includes them.

Take $\lambda=0.154$ nm and $L=4$ nm. Then $k=40.8$ nm⁻¹, $G=1.57$ nm⁻¹ and $2kG\approx128$ nm⁻². For your density $4\pi r_en_0$ is 0.0133 nm⁻², as we shall see. With 40% pores the sum divided by $n_0^2$ is $0.40/0.60=0.67$, a result I will derive when we come to scattering. The estimate is $0.0133\times0.67/128\approx7\times10^{-5}$. For pores this fine, the void structure is present in the specular beam, but at a level far below what a density measurement resolves.

**Q.** So you replace the porous film by a uniform one. What does its curve depend on?

**A.** Let the film have thickness $d$ and lie on a thick substrate of electron density $n_{\rm sub}$. The normal wavevectors in air, film and substrate are

$$k_0=\frac q2,\qquad k_1=\sqrt{\frac{q^2}{4}-4\pi r_en},\qquad k_2=\sqrt{\frac{q^2}{4}-4\pi r_en_{\rm sub}} .$$

The field is $e^{ik_0z}+re^{-ik_0z}$ in air, $ae^{ik_1z}+be^{-ik_1z}$ in the film and $te^{ik_2(z-d)}$ in the substrate. The field and its derivative are continuous at each flat, sharp interface. At $z=d$,

$$ae^{ik_1d}+be^{-ik_1d}=t,\qquad k_1\left(ae^{ik_1d}-be^{-ik_1d}\right)=k_2t .$$

Eliminating $t$ gives $(k_1+k_2)\,be^{-ik_1d}=(k_1-k_2)\,ae^{ik_1d}$, hence

$$\beta\equiv\frac ba=r_{12}e^{2ik_1d},\qquad r_{ij}=\frac{k_i-k_j}{k_i+k_j}.$$

At $z=0$ we have $1+r=a(1+\beta)$ and $k_0(1-r)=k_1a(1-\beta)$. Eliminating $a$,

$$k_0(1-r)(1+\beta)=k_1(1+r)(1-\beta).$$

Collect the terms in $r$ on one side, then divide numerator and denominator by $k_0+k_1$:

$$r=\frac{(k_0-k_1)+\beta(k_0+k_1)}{(k_0+k_1)+\beta(k_0-k_1)}=\frac{r_{01}+r_{12}e^{2ik_1d}}{1+r_{01}r_{12}e^{2ik_1d}} .$$

The reflectivity is $R=|r|^2$. For a given substrate the film enters through $n$ and $d$. The fringes give $d$, the overall shape gives $n$, and $P$ and $n_s$ appear nowhere except in their product $(1-P)n_s$. One caution for the fit: far above the critical angle, $n$ and $n_{\rm sub}-n$ give nearly the same fringe envelope, and their fringe phases $2k_1d\approx qd-8\pi r_end/q$ differ only by $8\pi r_e|n_{\rm sub}-2n|\,d/q$. For your density and $n_{\rm sub}=700$ nm⁻³ this is 0.08 rad at $q=1$ nm⁻¹ when $d=20$ nm, but about 1.1 rad when $d=300$ nm. For a thin film the two curves therefore nearly coincide except in the fringe minima, so include small $q$ and try more than one starting density.

**Q.** Could I not let both float in the fit and let good statistics decide?

**A.** Differentiate $R(n,d)$ with $n=(1-P)n_s$:

$$\frac{\partial R}{\partial P}=-n_s\frac{\partial R}{\partial n},\qquad \frac{\partial R}{\partial n_s}=(1-P)\frac{\partial R}{\partial n}.$$

The two derivatives are proportional at every $q$, with the same factor $-n_s/(1-P)$. A change of $P$ can therefore be undone by a change of $n_s$ over the whole curve. Within the uniform-film description, lower noise sharpens the product and leaves the factors undetermined.

**Q.** And the critical angle? I was taught that it is the direct measure of density.

**A.** It is a measure of the same $n$. For a film so thick that even weak absorption lets no wave return from the substrate, $r\approx(k_0-k_1)/(k_0+k_1)$, where the effect of that absorption at the surface is neglected. When $k_1$ is imaginary, numerator and denominator have equal modulus and reflection is total. The limit is $k_1=0$, or $q_c^2/4=4\pi r_en$, so

$$q_c=4\sqrt{\pi r_en},\qquad \sin\theta_c=\frac{q_c\lambda}{4\pi}.$$

To put in numbers we need $n$. One formula unit CH₃SiO₁.₅ has $6+3+14+12=35$ electrons and a molar mass of 67.12 g/mol. With Avogadro's constant, 1 g/cm³ corresponds to 314.03 electrons per nm³. This counts every electron as free. At 0.154 nm the tabulated dispersion corrections $f'$ add about 0.35 to the 35 electrons, mostly from Si. That is 1%, which the model numbers here leave out and a fit to measured data must include. Your film has $n=1.20\times314.03=376.84$ nm⁻³, which gives $q_c=0.2310$ nm⁻¹ and $\theta_c=0.162^\circ$. The value used earlier follows: $4\pi r_en=q_c^2/4=0.0133$ nm⁻².

On a denser substrate a thin film without absorption shows no such edge of its own, because total reflection lasts until the substrate transmits. For $n_{\rm sub}=700$ nm⁻³ that happens at $0.2310\sqrt{700/376.84}=0.315$ nm⁻¹. The film density then comes from fitting the curve.

**Q.** I would like to see this with real holes in the film, not with an average put in from the start.

**A.** Consider three model films, each 20 nm thick, with round parameters and your composition. The skeletal densities are spread widely for contrast and are not meant as typical values for this material:

| Film | Skeleton (g/cm³) | Open pores | Closed pores |
|---|---:|---:|---:|
| A | 1.20 | 0% | 0% |
| B | 1.60 | 15% | 10% |
| C | 2.00 | 40% | 0% |

The percentages refer to the film volume. The average densities are $1.20$, $0.75\times1.60=1.20$ and $0.60\times2.00=1.20$ g/cm³. I drew the pores as empty slots in twenty rows, each 1 nm high with lateral period 4 nm, and shifted the rows sideways at random. The wave equation was then solved numerically by the coupled-wave method: thirteen lateral orders, matched from row to row. No averaging of the density was imposed. The reflectivities are:

| $q$ (nm⁻¹) | A | B | C |
|---:|---:|---:|---:|
| 0.40 | 5.543×10⁻² | 5.543×10⁻² | 5.543×10⁻² |
| 0.80 | 6.848×10⁻⁵ | 6.848×10⁻⁵ | 6.848×10⁻⁵ |
| 1.60 | 9.602×10⁻⁵ | 9.602×10⁻⁵ | 9.602×10⁻⁵ |

On 44 points between 0.35 and 2.50 nm⁻¹, the largest deviation from the uniform-film formula, relative to that formula, is $2\times10^{-4}$ for B and $6\times10^{-4}$ for C. A least-squares fit of $n$ and $d$ to the logarithm of these noise-free curves returns 376.8 nm⁻³ and 20.00 nm for all three.

Now apply your rule, with 1.60 g/cm³ as the assumed skeleton. It assigns 25% porosity to every film. This is right for B, but A has no pores at all and C has 40%.

**Q.** Is there no arrangement of pores that reflectivity would notice?

**A.** There is. The argument needed two things: pores fine enough along the surface that $2kG$ is large, and an average $n_0(z)$ that is uniform at the depth resolution of the measurement, roughly $\pi/q_{\max}$. Very wide pores violate the first condition: at $L=4$ μm, $2kG$ is only 0.13 nm⁻², about as large as $q^2/4$ at $q=0.7$ nm⁻¹. Let us violate the second. Keep the skeleton of B and the total porosity of 25%, but gather the pores into layers: 2 nm of solid, then 2 nm with 50% pores, repeated five times. On the same 44 points, the calculation now gives a reflectivity up to 475 times that of the uniform film, at $q=1.75$ nm⁻¹.

The period of 4 nm produces a Bragg peak near $2\pi/4=1.57$ nm⁻¹. The ratio is largest beside the peak, where its denominator is small. For the uniform film $r_{01}$ and $r_{12}$ have the same sign, so the two reflections oppose each other when $2k_1d$ is an odd multiple of $\pi$. Since $2k_1=\sqrt{q^2-q_c^2}$, the multiples $9\pi$ and $11\pi$ give minima at $q=1.43$ and $1.74$ nm⁻¹, one on each side of the peak. The Bragg peak of five periods still has intensity at both: neglecting refraction, its first zeros are at $2\pi\times4/20=1.26$ and $2\pi\times6/20=1.88$ nm⁻¹. The point at 1.75 nm⁻¹ happens to lie very close to a minimum. The value 475 therefore belongs to the chosen points, and between them the ratio can be larger.

Even this does not give the porosity. At best the curve reveals a density profile, and a skeleton whose own density alternates in the same way would have the same $n_0(z)$.

**Q.** What about absorption? You left it out, and a void does not absorb.

**A.** Nor does it scatter. For a fixed composition the absorption per unit volume is proportional to the number of atoms per unit volume, and so is $n$. Both carry the same factor $(1-P)n_s$, so absorption changes the curve without separating the two unknowns.

Composition is a separate matter. The curve gives electrons per volume, and the mass density is $\rho=nM/(N_AZ)$, with $Z$ electrons and molar mass $M$ per formula unit. For SiO₂, 1 g/cm³ corresponds to 300.69 nm⁻³. Had you read your film as silica, you would have reported $376.84/300.69=1.253$ g/cm³, which is 4% above 1.20. That error comes on top of the porosity question.

**Q.** Then is the density worthless for porosity?

**A.** No. It turns knowledge of the skeleton into knowledge of the pores. Write $P=1-n/n_s$ and differentiate:

$$dP=\frac{n}{n_s^2}\,dn_s-\frac{dn}{n_s}=(1-P)\left(\frac{dn_s}{n_s}-\frac{dn}{n}\right),$$

where $n/n_s=1-P$ was used. For film B the factor is 0.75, so a skeletal density wrong by 1% shifts the porosity by 0.75 percentage points. If all you can defend is a skeleton between 1.40 and 1.80 g/cm³, then $P$ lies between $1-1.20/1.40=14.3\%$ and $1-1.20/1.80=33.3\%$. That interval is the honest result, however precise the reflectivity.

The two limits differ. For a nearly dense film the factor approaches one, and a skeletal uncertainty of a few per cent can exceed the porosity itself. For a very open film it approaches zero. At $P=0.90$, a 10% error in the skeleton shifts $P$ by about one percentage point, and there your rule works well.

**Q.** Suppose I want the porosity without guessing the skeleton. What must I add?

**A.** A measurement that depends on $P$ and $n_s$ in some other way than through the product $(1-P)n_s$. One choice is to let a liquid of known electron density $n_L$ fill the pores it can reach, and to repeat the reflectivity. If it fills them completely, has its bulk density there and does not swell the film, the solid contributes as before and the open pores add $P_{\rm open}n_L$:

$$n_{\rm wet}=n_{\rm dry}+P_{\rm open}n_L\quad\Rightarrow\quad P_{\rm open}=\frac{n_{\rm wet}-n_{\rm dry}}{n_L}.$$

The skeletal density has cancelled. For a model liquid with $n_L=280$ nm⁻³ I filled the open slots, computed the curves again and fitted them as before. Film A stays at 376.84 nm⁻³, so its open porosity is zero. Film B rises to 418.84 nm⁻³, which gives $42.00/280=15.0\%$. Film C rises to 488.84 nm⁻³, which gives $112.0/280=40.0\%$. Three films with one dry curve now have three wet ones.

**Q.** But B has 25% pores, not 15%.

**A.** The liquid cannot enter the closed 10%. If you took 15% as the total, you would infer a skeleton of $1.20/0.85=1.41$ g/cm³. That is the density of the solid together with its closed voids, not the 1.60 g/cm³ of the solid.

Watch the thickness too. If it grows from $d$ to $d_{\rm wet}$ while the area stays fixed, the solid's electrons are spread over a larger volume. Per unit area, $n_{\rm wet}d_{\rm wet}=n_{\rm dry}d+f_Ln_Ld_{\rm wet}$, where $f_L$ is the liquid fraction of the swollen film. Hence $f_L=(n_{\rm wet}-n_{\rm dry}d/d_{\rm wet})/n_L$, which describes the swollen film and not the original pores.

**Q.** Can anything see the closed pores as well?

**A.** Small-angle scattering can, because it measures the lateral and vertical fluctuations that the specular beam averages away. Suppose the skeleton is homogeneous. The density is $n_s$ with probability $1-P$ and zero with probability $P$. Its mean square is $(1-P)n_s^2$ and its mean is $(1-P)n_s$, so the mean-square fluctuation is

$$\eta=(1-P)n_s^2-(1-P)^2n_s^2=P(1-P)n_s^2=n^2\frac{P}{1-P},$$

where the last step uses $n_s=n/(1-P)$. This is also the source of the ratio $P/(1-P)=0.67$ that I used for 40% pores. Solving $\eta(1-P)=n^2P$ gives

$$P=\frac{\eta}{\eta+n^2}.$$

At fixed $n$, each $\eta$ belongs to one $P$. Reflectivity supplies $n$, and scattering supplies $\eta$.

**Q.** How do I get $\eta$ from an intensity?

**A.** Let $I(\mathbf Q)$ be the squared modulus of the Fourier transform of the density fluctuation, per unit volume. In an experiment it is the absolute scattering cross-section per volume divided by $r_e^2$, with the polarization factor removed. Parseval's theorem gives $\eta=\int I\,d^3Q/(2\pi)^3$. For isotropic pores $d^3Q=4\pi Q^2dQ$, so

$$\eta=\frac1{2\pi^2}\int_0^\infty Q^2I(Q)\,dQ .$$

You need an absolute intensity scale, a range of $Q$ that covers the pore sizes, and a subtraction of the scattering from atomic-scale structure within the solid. You must also add the tail beyond the largest measured $Q$. Sharp pore walls make $I$ fall as $Q^{-4}$, so the missing part of the integral shrinks only as $1/Q_{\max}$. For well-separated spherical pores of diameter $D$, a measurement that stops at $2\pi/D$ misses about 30% of $\eta$. The formula for $P$ also assumes sharp walls, with only the two densities $n_s$ and zero. A gradual wall lowers $\eta$ at fixed $n$. For a cubic array of spherical pores 2 nm across with 25% porosity, blurring the density with a Gaussian of rms width 0.1 nm lowers the inferred $P$ to 21%, and a width of 0.2 nm lowers it to 16%.

For the drawn films I summed the squared Fourier components of the pore map, leaving out the mean. Film A gives zero. Film B gives $\eta=47\,336$ nm⁻⁶, and with $n^2=376.84^2=142\,008$ nm⁻⁶,

$$P=\frac{47\,336}{47\,336+142\,008}=0.250 .$$

Film C gives $\eta=94\,673$ nm⁻⁶ and $P=0.400$. The skeletal densities follow from $1.20/(1-P)$: 1.20, 1.60 and 2.00 g/cm³. For B, the difference between 25% from scattering and 15% from filling is the closed porosity, 10%.

**Q.** So for my film I should report 1.20 g/cm³, and 25% only as the porosity it would have if its skeleton were as dense as my reference film.

**A.** Yes, with that condition written next to the number. To remove the condition, measure the film once more with its pores filled, or measure its scattering, according to whether you need the open or the total porosity. Each brings its own assumptions: complete filling at bulk liquid density without swelling for the first, a homogeneous skeleton and pore walls that are sharp compared with the pore size for the second.
